\section*{How a floating catalyst speeds up a concave growth front}

A catalyst that rides on a growing film is squeezed together where the film surface is concave. If growth speed rises with catalyst coverage and no catalyst is exchanged with the gas, a hollow that starts with the same coverage as a flat area at first fills faster than the flat area grows. This guide derives the coverage law behind that statement for a model of copper CVD catalysed by adsorbed iodine. At each \textbf{Predict} prompt, cover the text below it and work out the next step yourself.

\subsection*{1. Premises and sign conventions}

\begin{enumerate}
\item The structure is unchanged along one direction, so the copper surface is a curve in a plane. Areas are taken per unit length along that direction.
\item The surface moves along its unit normal $\mathbf n$, which points from copper into gas, with speed $V$.
\item Iodine floats: it is carried along $\mathbf n$ with the surface, is not buried and does not migrate along the surface. Its coverage $\Gamma$ is the number of adsorbed atoms per area. Adsorption adds $J_{\rm a}$ and loss removes $J_{\rm l}$ atoms per area and time.
\item The growth speed is $V=k\Gamma$, with $k$ uniform and constant, up to a full layer $\Gamma_{\rm s}$.
\end{enumerate}

Label the surface points by a parameter $s$ that stays with each point as it moves, and let $\mathbf r(s,t)$ be their positions. Premise 2 reads
\begin{equation}
\frac{\partial \mathbf r}{\partial t}=V\,\mathbf n .
\label{eq:motion}
\end{equation}
Since $\mathbf n\cdot\mathbf n=1$, the derivative $\partial\mathbf n/\partial s$ is perpendicular to $\mathbf n$ and hence parallel to the curve. The curvature $\kappa$ is defined by
\begin{equation}
\frac{\partial \mathbf n}{\partial s}=\kappa\,\frac{\partial \mathbf r}{\partial s}.
\label{eq:kappa}
\end{equation}
For a copper cylinder of radius $R$ surrounded by gas, $\mathbf n=\mathbf r/R$ and $\kappa=+1/R$. For a cylindrical gas channel inside copper, $\mathbf n=-\mathbf r/R$ and $\kappa=-1/R$. Convex copper thus has positive curvature, and concave copper has negative curvature.

\subsection*{2. How a moving patch stretches}

A patch between $s$ and $s+ds$ has length $g\,ds$ with $g=|\partial\mathbf r/\partial s|$.

\paragraph{Predict.} The speed $V$ may vary along the surface. Does its gradient $\partial V/\partial s$ change the patch length?

\paragraph{Answer.} Differentiate $g^2=(\partial\mathbf r/\partial s)\cdot(\partial\mathbf r/\partial s)$ with respect to time and insert \eqref{eq:motion}:
\begin{equation}
g\,\frac{\partial g}{\partial t}
=\frac{\partial\mathbf r}{\partial s}\cdot
\left(\frac{\partial V}{\partial s}\,\mathbf n+V\,\frac{\partial\mathbf n}{\partial s}\right).
\end{equation}
The first term vanishes because $\mathbf n$ is perpendicular to the curve, so the gradient drops out. With \eqref{eq:kappa} the second term equals $\kappa V g^2$, and
\begin{equation}
\frac{\partial g}{\partial t}=\kappa V g .
\label{eq:stretch}
\end{equation}
For $V>0$, convex patches stretch and concave patches shrink.

\subsection*{3. The coverage law}

The patch carries $\Gamma g\,ds$ iodine atoms. By premise 3 this number changes through exchange with the gas alone:
\begin{equation}
\frac{\partial(\Gamma g)}{\partial t}=(J_{\rm a}-J_{\rm l})\,g .
\end{equation}

\paragraph{Predict.} Expand the left side and use the stretching rate. Which sign does the curvature term take?

\paragraph{Answer.} The product rule gives $g\,\partial\Gamma/\partial t+\Gamma\,\kappa V g$ on the left. Division by $g$ yields
\begin{equation}
\boxed{\;\frac{d\Gamma}{dt}=-\kappa V\Gamma+J_{\rm a}-J_{\rm l}\;}
\label{eq:ceac}
\end{equation}
where $d/dt$ follows a surface point. On a growing concave surface $-\kappa V\Gamma$ is positive, so curvature raises the coverage. On a flat surface without exchange the coverage stays constant.

\subsection*{4. A circular channel without exchange}

Take a gas channel of circular cross section in copper, with initial radius $R_0$ and uniform initial coverage $\Gamma_0<\Gamma_{\rm s}$. Set $J_{\rm a}=J_{\rm l}=0$. By symmetry the channel stays circular and uniformly covered. Copper grows inward, so
\begin{equation}
\frac{dR}{dt}=-V=-k\Gamma,\qquad
\frac{d\Gamma}{dt}=+\frac{V\Gamma}{R}.
\label{eq:pair}
\end{equation}

\paragraph{Predict.} The radius falls at the same relative rate, $V/R$, as the coverage rises. Which combination of $R$ and $\Gamma$ is constant?

\paragraph{Answer.} Try the product:
\begin{equation}
\frac{d(R\Gamma)}{dt}=-V\Gamma+R\,\frac{V\Gamma}{R}=0
\quad\Longrightarrow\quad R\Gamma=R_0\Gamma_0 .
\label{eq:conserved}
\end{equation}
This is conservation of iodine, since the circumference is proportional to $R$. Insert $\Gamma=R_0\Gamma_0/R$ into the radius equation and multiply by $2R$:
\begin{equation}
\frac{d(R^2)}{dt}=-2k\Gamma_0R_0 .
\end{equation}
The right side is constant, and integration from $t=0$ gives
\begin{equation}
\boxed{\;R^2=R_0^2-2k\Gamma_0R_0\,t\;}
\label{eq:closure}
\end{equation}
With $V_0=k\Gamma_0$ the growth speed and its rate of change are
\begin{equation}
V=\frac{V_0R_0}{R}=\frac{V_0}{\sqrt{1-2V_0t/R_0}},\qquad
\frac{dV}{dt}=\frac{V^2}{R}>0 .
\label{eq:speed}
\end{equation}
The wall therefore accelerates, while a flat surface with the same initial coverage keeps the speed $V_0$. The same derivation holds for a concave arc at the bottom of a trench for as long as it remains a circular arc of uniform coverage.

\paragraph{Predict.} What changes for a copper cylinder growing outward into gas?

\paragraph{Answer.} Both signs in \eqref{eq:pair} reverse. The product $R\Gamma$ is again constant, but now
\begin{equation}
R^2=R_0^2+2k\Gamma_0R_0\,t ,
\end{equation}
so the coverage is diluted and growth slows down.

\subsection*{5. The last stage of closure}

Equation \eqref{eq:conserved} would make $\Gamma$ diverge as $R\to0$, but premise 4 ends at a full layer.

\paragraph{Predict.} At what radius does the layer become full?

\paragraph{Answer.} Setting $\Gamma=\Gamma_{\rm s}$ in \eqref{eq:conserved} gives
\begin{equation}
R_{\rm s}=R_0\,\frac{\Gamma_0}{\Gamma_{\rm s}},\qquad
t_{\rm s}=\frac{R_0^2-R_{\rm s}^2}{2V_0R_0},
\label{eq:sat}
\end{equation}
where $t_{\rm s}$ follows from \eqref{eq:closure}. For the remaining stage, add the premise that surplus iodine leaves the surface, so that $\Gamma$ stays at $\Gamma_{\rm s}$. The coverage law \eqref{eq:ceac} then requires the loss rate $J_{\rm l}=V\Gamma_{\rm s}/R$. The speed is constant at $V_{\rm s}=k\Gamma_{\rm s}=V_0R_0/R_{\rm s}$, and the remaining time is $R_{\rm s}/V_{\rm s}=R_{\rm s}^2/(V_0R_0)$. Adding both stages,
\begin{equation}
t_{\rm c}=t_{\rm s}+\frac{R_{\rm s}}{V_{\rm s}}
=\frac{R_0}{2V_0}\left[1+\left(\frac{\Gamma_0}{\Gamma_{\rm s}}\right)^2\right].
\label{eq:tc}
\end{equation}
At a constant speed $V_0$ closure would take $R_0/V_0$, which is longer because $\Gamma_0<\Gamma_{\rm s}$.

\subsection*{6. Why a filled hollow becomes a bump}

Now let the copper surface be a shallow periodic profile $y=h(x,t)$ with gas above it. Start from uniform coverage $\Gamma_0$, again without exchange, and write
\begin{equation}
h=V_0t+\eta(x,t),\qquad \Gamma=\Gamma_0+\gamma(x,t),\qquad
\eta(x,0)=-A\cos qx ,
\end{equation}
with $A>0$ and $q=2\pi/\lambda$. A hollow lies at $x=0$. Assume $Aq\ll1$ and keep terms of first order in $A$.

Three expressions simplify. The vertical speed at fixed $x$ is $V\sqrt{1+(\partial h/\partial x)^2}$, which becomes $V$. The curvature $\kappa=-(\partial^2h/\partial x^2)/[1+(\partial h/\partial x)^2]^{3/2}$ becomes $-\partial^2\eta/\partial x^2$. A surface point drifts sideways at a rate proportional to the slope, and this drift multiplies $\partial\gamma/\partial x$, so its effect on the coverage is of second order. Hence
\begin{equation}
\frac{\partial\eta}{\partial t}=k\gamma,\qquad
\frac{\partial\gamma}{\partial t}=V_0\Gamma_0\,\frac{\partial^2\eta}{\partial x^2}.
\label{eq:linear}
\end{equation}

\paragraph{Predict.} Eliminate $\gamma$. Does the hollow relax towards a flat surface, or does it do something else?

\paragraph{Answer.} Differentiate the first equation in time and insert the second. Because $k\Gamma_0=V_0$,
\begin{equation}
\frac{\partial^2\eta}{\partial t^2}=V_0^2\,\frac{\partial^2\eta}{\partial x^2}.
\end{equation}
This is a wave equation. Uniform initial coverage means $\gamma=0$ and therefore $\partial\eta/\partial t=0$ at $t=0$. The solution is
\begin{equation}
\eta=-A\cos(qx)\cos(qV_0t),\qquad
\gamma=Aq\,\Gamma_0\cos(qx)\sin(qV_0t).
\label{eq:bump}
\end{equation}
The surface is level when $qV_0t=\pi/2$, that is, after a mean deposited thickness $V_0t=\lambda/4$. At that moment the coverage above the former hollow is $\Gamma_0(1+Aq)$, so this part is still growing faster than the mean and overshoots. At $V_0t=\lambda/2$ the profile is $\eta=+A\cos qx$: the hollow has become a bump of equal amplitude. The derivation requires $\Gamma_0(1+Aq)\le\Gamma_{\rm s}$, so that $V=k\Gamma$ holds throughout.

\subsection*{7. Numerical illustration}

Consider a model copper film with adsorbed iodine and no exchange before saturation. Its assumed parameters are an initial growth speed $V_0$ of 0.2~nm/s and an initial coverage ratio $\Gamma_0/\Gamma_{\rm s}$ of 0.1. The film contains a circular channel of assumed initial radius 60~nm and, elsewhere, a shallow periodic profile of assumed period 400~nm and amplitude 5~nm.

\paragraph{Predict.} After 120~s, has the channel wall advanced farther than a flat surface?

\paragraph{Answer.} Equation \eqref{eq:closure} gives a radius of 26.8~nm, so the wall has advanced by 33.2~nm. A flat surface has advanced by 24.0~nm. The coverage ratio on the wall has risen to 0.224, and the wall speed to 0.447~nm/s.

The layer becomes full at a radius of 6.00~nm, reached after 148.5~s. By \eqref{eq:tc} the channel closes after 151.5~s, compared with 300~s at constant speed $V_0$.

The shallow profile is level after 500~s, when the mean deposited thickness is 100~nm. Above the former hollow the growth speed is then 0.216~nm/s, higher than $V_0$. After 1000~s a bump stands 5~nm above the mean surface. In this model, iodine gathered by the concave surface first accelerates the filling and then carries the copper past level.